# Volume production of H⁻ by dissociative attachment

The page treats the cold downstream region of a hydrogen process plasma, where the reaction

$$e+\mathrm{H_2}(v)\rightarrow \mathrm{H^-}+\mathrm{H}$$

supplies the negative ions. It derives the attachment rate coefficient, the H⁻ density and the best electron temperature by two routes.

## Conventions and result

$T_e$ stands for $k_BT_e$ and is an energy, like $E$, $E_v$ and $E_0$. The electron mass is $m$. Level $v$ has density $n_v$ and vibrational energy $G_v$, counted from $v=0$. If attachment to $v=0$ needs the energy $W_0$, energy conservation gives the threshold $E_v=W_0-G_v$. Levels with $E_v\ge 0$ are considered, with the cross section

$$\sigma_v(E)=\sigma_{0v}\,e^{-(E-E_v)/E_0}\quad (E\ge E_v),\qquad \sigma_v=0\quad (E<E_v).$$

H⁻ is lost by electron detachment ($K_{ED}$, with electrons), mutual neutralization ($K_{MN}$, with positive ions) and associative detachment ($K_{AD}$, with H atoms). The results are

$$K_{DA,v}=\left(\frac{8}{\pi mT_e^3}\right)^{1/2}\sigma_{0v}\,e^{-E_v/T_e}\left(E_vb+b^2\right),\qquad \frac1b=\frac1{T_e}+\frac1{E_0},$$

$$n_-=\frac{n_eS}{K_{ED}n_e+K_{MN}n_++K_{AD}n_H}\le\frac{S}{K_{ED}+K_{MN}},\qquad S=\sum_vK_{DA,v}n_v.$$

The bound is approached as $n_e\to\infty$ at fixed $T_e$, $n_v$ and $n_H$. For one level, $K_{DA,v}$ has a single maximum in $T_e$, at

$$\tfrac32T_e=E_v+b+\frac{b^2}{E_v+b}.$$

If the energies are inserted as numbers in eV, the square root becomes $(8e/\pi mT_e^3)^{1/2}$: the expression contains energy to the power $2-3/2=1/2$, which leaves a factor $e^{1/2}$.

## Route 1: energy integral and rate equation

**Rate coefficient.** With molecules at rest, the collision speed is the electron speed $u$. Averaging $\sigma_vu$ over the Maxwellian speed distribution gives

$$K_{DA,v}=4\pi\left(\frac{m}{2\pi T_e}\right)^{3/2}\int_0^\infty\sigma_v\,u^3e^{-mu^2/2T_e}\,du.$$

From $E=mu^2/2$ follows $u^3du=2E\,dE/m^2$, so

$$K_{DA,v}=\left(\frac{8}{\pi mT_e^3}\right)^{1/2}\int_{E_v}^\infty\sigma_v(E)\,E\,e^{-E/T_e}\,dE.$$

Put $E=E_v+x$. The two exponentials combine to $e^{-E_v/T_e}e^{-x/b}$, and

$$\int_0^\infty(E_v+x)e^{-x/b}\,dx=E_vb+b^2.$$

This gives the stated $K_{DA,v}$.

**Best temperature.** Since $db/dT_e=b^2/T_e^2$, differentiating the logarithm of the result gives

$$\frac{d\ln K_{DA,v}}{dT_e}=\frac1{T_e^2}\left[E_v+b+\frac{b^2}{E_v+b}-\frac32T_e\right].$$

To count the zeros, set $r=E_v/b$. The first three terms in the bracket, divided by $T_e$, are

$$\frac{b}{T_e}\left(1+r+\frac1{1+r}\right),\qquad \frac b{T_e}=\frac{E_0}{E_0+T_e}.$$

The factor $b/T_e$ falls with $T_e$. The parenthesis grows with $r$, and $r$ does not increase with $T_e$, so the product falls. It starts above $3/2$ at small $T_e$ and tends to zero at large $T_e$. It therefore crosses $3/2$ once, from above, and the crossing is the maximum.

**Density.** For a uniform region without transport of H⁻,

$$\frac{dn_-}{dt}=Sn_e-\left(K_{ED}n_e+K_{MN}n_++K_{AD}n_H\right)n_-.$$

Setting the derivative to zero gives the stated fraction. Its denominator still contains $n_-$, because quasineutrality with singly charged ions requires $n_+=n_e+n_-$. Inserting this yields

$$K_{MN}n_-^2+Bn_--Sn_e=0,\qquad B=(K_{ED}+K_{MN})n_e+K_{AD}n_H.$$

The product of the roots is negative, so one root is positive:

$$n_-=\frac{2Sn_e}{B+\sqrt{B^2+4K_{MN}Sn_e}}.$$

The square root is at least $B$, hence $n_-\le Sn_e/B\le S/(K_{ED}+K_{MN})$. As $n_e\to\infty$, both terms of the denominator approach $(K_{ED}+K_{MN})n_e$, and $n_-$ approaches the bound.

## Route 2: plane crossings and ion ages

**Rate coefficient.** Consider electrons that cross an imaginary plane from one side. In an isotropic gas their number per speed interval is proportional to $u$ times the speed distribution. This is the weight in the average of $\sigma_vu$, so

$$K_{DA,v}=\bar u\,\langle\sigma_v\rangle_{\rm cross},\qquad \bar u=\left(\frac{8T_e}{\pi m}\right)^{1/2}.$$

The energy of a crossing electron is a sum of two parts. For motion normal to the plane, the weight $u_xe^{-mu_x^2/2T_e}du_x$ is proportional to $e^{-E_x/T_e}dE_x$. For the two transverse directions, $u_\perp e^{-mu_\perp^2/2T_e}du_\perp$ is proportional to $e^{-E_\perp/T_e}dE_\perp$. The parts are independent, and each is exponentially distributed with mean $T_e$.

The cross section multiplies each part by its own factor $e^{-y/E_0}$, where $y$ is $E_x$ or $E_\perp$. For each part,

$$\frac{e^{-y/T_e}}{T_e}\,e^{-y/E_0}=\frac b{T_e}\,\frac{e^{-y/b}}b.$$

The average thus becomes a probability for two exponential variables of mean $b$:

$$\langle\sigma_v\rangle_{\rm cross}=\sigma_{0v}\,e^{E_v/E_0}\left(\frac b{T_e}\right)^2P(E_x+E_\perp\ge E_v).$$

Lay the two parts end to end on the energy axis. Their ends are the first two points of a Poisson process with $1/b$ points per unit energy. The sum reaches $E_v$ if the interval from 0 to $E_v$ contains no point or one point:

$$P=e^{-E_v/b}\left(1+\frac{E_v}b\right).$$

With $E_v/E_0-E_v/b=-E_v/T_e$, multiplication by $\bar u$ gives the stated $K_{DA,v}$.

**Best temperature.** At fixed speed, the logarithm of the Maxwellian depends on $T_e$ through $-\frac32\ln T_e-E/T_e$. Its derivative is $(E-\frac32T_e)/T_e^2$, and averaging over attaching electrons gives

$$\frac{d\ln K_{DA,v}}{dT_e}=\frac{\langle E\rangle_v-\frac32T_e}{T_e^2}.$$

Here $\langle E\rangle_v$ is the mean energy of electrons that attach to level $v$. The Poisson picture supplies it. The cases of no point and one point below $E_v$ have weights in the ratio $1:E_v/b$. By the memoryless property, the mean excess above $E_v$ is $2b$ in the first case and $b$ in the second. Therefore

$$\langle E\rangle_v=E_v+\frac{2b+E_v}{1+E_v/b}=E_v+b+\frac{b^2}{E_v+b}.$$

The slope vanishes where attaching electrons have the mean energy of all electrons, $\frac32T_e$. In terms of $r=E_v/b$, the ratio $\langle E\rangle_v/T_e$ is $(b/T_e)[1+r+1/(1+r)]$. It falls with $T_e$ from above $3/2$ to zero, because $b/T_e$ falls and $r$ does not rise. There is one zero of the slope, and it is a maximum.

**Density.** In the steady state each ion faces the constant loss frequency

$$\nu=K_{ED}n_e+K_{MN}n_++K_{AD}n_H,$$

so it survives to age $a$ with probability $e^{-\nu a}$. Ions are born at the rate $Sn_e$ per volume. Adding all ages gives

$$n_-=\int_0^\infty Sn_e\,e^{-\nu a}\,da=\frac{Sn_e}\nu.$$

Since $n_+\ge n_e$, the mean lifetime $1/\nu$ is at most $1/[(K_{ED}+K_{MN})n_e]$, which gives the bound. For the limit, use $n_+=n_e+n_-$:

$$\frac\nu{n_e}=K_{ED}+K_{MN}\left(1+\frac{n_-}{n_e}\right)+\frac{K_{AD}n_H}{n_e}.$$

Because $n_-$ is bounded, $n_-/n_e\to0$ as $n_e\to\infty$. The last term also vanishes, and $n_-$ approaches the bound.

## What each route assumes

Both routes assume:

- Maxwellian electrons, molecules at rest and the stated cross section with $E_v\ge0$;
- a uniform steady plasma, no transport of H⁻ and no sources or losses besides those listed;
- singly charged positive ions, H⁻ as the one negative ion species, and quasineutrality for the limit at high $n_e$;
- $n_v$ independent of $T_e$ and $n_e$ when either is varied.

The routes use these premises differently:

| Step | Route 1 | Route 2 |
|---|---|---|
| Rate | Needs the speed distribution and an energy integral | Needs independent velocity components and a cross section that factorizes over energy parts |
| Density | Sets the net production rate to zero | Needs constant birth rate and a loss frequency independent of ion age |
| Bound | Uses quasineutrality in a quadratic equation | Uses the inequality $n_+\ge n_e$ |

## Worked model

The model has an assumed $W_0$ of 3.72 eV, an assumed $E_0$ of 0.45 eV and three contributing levels. Their $G_v$, $\sigma_{0v}$ and $n_v$ in the table are also assumed. The rate coefficients are for $T_e$ = 1 eV, and $T_v^*$ is the best temperature for the single level.

| $v$ | $G_v$ (eV) | $\sigma_{0v}$ (cm²) | $n_v$ (cm⁻³) | $E_v$ (eV) | $K_{DA,v}$ (cm³/s) | $T_v^*$ (eV) |
|---|---|---|---|---|---|---|
| 5 | 2.3 | 10⁻¹⁶ | 3 × 10¹¹ | 1.42 | 8.69 × 10⁻¹⁰ | 1.21 |
| 6 | 2.7 | 2 × 10⁻¹⁶ | 2 × 10¹¹ | 1.02 | 1.99 × 10⁻⁹ | 0.928 |
| 7 | 3.0 | 3 × 10⁻¹⁶ | 10¹¹ | 0.720 | 3.12 × 10⁻⁹ | 0.715 |

The sum is $S$ = 972 s⁻¹. The assumed loss coefficients are $K_{ED}$ = 5 × 10⁻⁸, $K_{MN}$ = 10⁻⁷ and $K_{AD}$ = 10⁻⁹ cm³/s. For $n_e$ = 10¹¹ cm⁻³ and an assumed $n_H$ of 10¹³ cm⁻³, the positive root gives $n_-$ = 3.83 × 10⁹ cm⁻³. The bound is 6.48 × 10⁹ cm⁻³. Raising $n_e$ to 10¹³ cm⁻³ brings $n_-$ to 99.3 % of the bound.

At fixed loss coefficients,

$$\frac{\partial n_-}{\partial S}=\frac{n_e}{\sqrt{B^2+4K_{MN}Sn_e}}>0,$$

so $n_-$ and $S$ peak at the same temperature. At the peak, the mean of $\langle E\rangle_v$ weighted by $K_{DA,v}n_v$ equals $\frac32T_e$. The model's peak lies at $T_e$ = 0.935 eV, within a fifth of an eV of 1 eV. If $K_{ED}$ instead rises with $T_e$ while $K_{MN}$ and $K_{AD}$ stay fixed, $n_-$ is already falling at this temperature, because $S$ is stationary there and $n_-$ decreases with $K_{ED}$.